# Vapour Pressure of an Atomic Liquid from Test-Particle Insertion, part 1

(Sections cited here and not found follow in the second part.)

## First half: from a trial atom to the vapour

A liquid made of one kind of atom stands in equilibrium with its vapour at temperature $T$, across a flat interface. The task is to find the vapour pressure from the interactions in the liquid alone, by asking what happens when one more atom is placed at random in it.

The following assumptions hold throughout unless a part relaxes them. The centres of the atoms move classically. An atom has the same mass $m$ and the same internal states in both phases. The vapour is monatomic and ideal. The potential energy $U_N(\mathbf r_1,\dots,\mathbf r_N)$ of $N$ atoms may contain many-body forces, and it is zero when all atoms are far apart. The symbol $k$ is Boltzmann's constant, $\beta=1/kT$, and $\rho=N/V$ is a number density. The constants $\hbar$ and $m$ appear in the intermediate steps, but they will cancel from the vapour pressure.

### (a) Separate the momenta

**Write the canonical partition function of $N$ atoms in a volume $V$, integrate out the momenta, and express the free-energy cost of one more atom through configuration integrals.**

**Solution.** Each pair of coordinate and momentum contributes one state per phase-space area $2\pi\hbar$, and permutations of identical atoms do not give new states. Hence

$$Q_N=\frac{1}{N!\,(2\pi\hbar)^{3N}}\int d^{3N}p\,d^{3N}r\;e^{-\beta\sum_i p_i^2/2m}\,e^{-\beta U_N}.$$

The kinetic energy does not depend on position, so the momentum integral factorizes. Each of its $3N$ factors is a Gaussian integral,

$$\int_{-\infty}^{\infty}dp\,e^{-\beta p^2/2m}=\sqrt{2\pi mkT}.$$

Dividing $2\pi\hbar$ by this factor defines a length,

$$\Lambda=\frac{2\pi\hbar}{\sqrt{2\pi mkT}}=\sqrt{\frac{2\pi\hbar^2}{mkT}},$$

and the partition function becomes

$$Q_N=\frac{Z_N}{N!\,\Lambda^{3N}},\qquad Z_N=\int d^{3N}r\,e^{-\beta U_N}.$$

The Helmholtz free energy is $F(N)=-kT\ln Q_N$. Adding one atom at fixed $V$ and $T$ changes it by

$$F(N+1)-F(N)=-kT\ln\frac{Q_{N+1}}{Q_N}
=-kT\ln\frac{Z_{N+1}}{(N+1)\Lambda^3Z_N},$$

because $(N+1)!/N!=N+1$ and one atom brings three factors of $\Lambda$.

The chemical potential is defined by the derivative $\mu=(\partial F/\partial N)_{V,T}$. For a large homogeneous system $F=V\varphi(\rho)$, where $\varphi$ is the free energy per volume. One more atom raises the density by $1/V$, so a Taylor expansion gives

$$F(N+1)-F(N)=V\left[\varphi\!\left(\rho+\tfrac1V\right)-\varphi(\rho)\right]
=\varphi'(\rho)+\frac{\varphi''(\rho)}{2V}+\dots$$

The first term is $\mu$. The second vanishes when $V\to\infty$ at fixed density. The difference and the derivative therefore agree for a large liquid, while a small simulation box keeps a visible remainder of order $1/N$. The term shown is only part of that remainder, because $F=V\varphi$ itself omits contributions that grow as $\ln N$. Part (i) returns to this point.

### (b) Turn the ratio into an average

**Show that $Z_{N+1}/Z_N$ can be measured in a liquid of $N$ atoms that never feels the added atom. State which energy must be counted when the forces are many-body.**

**Solution.** Let $\mathbf r'$ be the position of the added atom, and define

$$\Delta U=U_{N+1}(\mathbf r_1,\dots,\mathbf r_N,\mathbf r')-U_N(\mathbf r_1,\dots,\mathbf r_N).$$

This is a definition and requires no assumption about the forces. The Boltzmann factor splits into a product, and

$$Z_{N+1}=\int d^{3N}r\,e^{-\beta U_N}\int_V d^3r'\,e^{-\beta\Delta U}.$$

Divide by $Z_N$, and multiply and divide by $V$:

$$\frac{Z_{N+1}}{Z_N}=V\int d^{3N}r\,\frac{e^{-\beta U_N}}{Z_N}\;\frac1V\int_V d^3r'\,e^{-\beta\Delta U}
=V\left\langle e^{-\beta\Delta U}\right\rangle_N .$$

The weight $e^{-\beta U_N}/Z_N$ is the canonical distribution of the $N$ original atoms. The factor $d^3r'/V$ is a uniform distribution of the trial position. The trial atom is thus a ghost: its energy is recorded, but the liquid does not rearrange around it. The relaxation of the liquid around a real atom is nevertheless included, because configurations that happen to welcome the atom receive a large factor $e^{-\beta\Delta U}$.

The average must be taken over the exponential and not over the energy. From $e^y\ge1+y$ with $y=-\beta(\Delta U-\langle\Delta U\rangle)$, whose mean is zero, one finds $\langle e^y\rangle\ge1$, and therefore

$$-kT\ln\left\langle e^{-\beta\Delta U}\right\rangle\le\langle\Delta U\rangle .$$

For atoms with hard cores the right side is infinite, since some trial positions overlap an atom. The left side stays finite as long as some cavities exist.

With pair forces, $\Delta U$ is the sum of the pair energies between the new atom and the others. With many-body forces it also contains the change in energy of the atoms already present. A small case shows how much this matters. Put atoms on a ring at angles $x_i$, with the dimensionless energy

$$U=\sum_{i<j}3e^{4(\cos x_{ij}-1)}-\sum_i\Big[\sum_{j\ne i}e^{2(\cos x_{ij}-1)}\Big]^{1/2},$$

where $x_{ij}=x_i-x_j$, and take $\beta=1.3$. The square root makes the energy of each atom depend on all its neighbours together. For the step from two atoms to three, the insertion average gives

$$-\ln\langle e^{-\beta\Delta U}\rangle=-0.330533 .$$

The same quantity can be reached without any insertion. Since $-\partial\ln Z_N/\partial\beta'=\langle U_N\rangle_{\beta'}$, and $Z_N=(2\pi)^N$ at $\beta'=0$,

$$-\ln\frac{Z_3}{2\pi Z_2}=\int_0^\beta d\beta'\left[\langle U_3\rangle_{\beta'}-\langle U_2\rangle_{\beta'}\right].$$

This integral also gives $-0.330533$. If one counts only the new atom's own repulsion and its own square-root term, the result is $+0.145410$. Even the sign is then wrong, because the binding which the new atom gives to its neighbours has been left out.

### (c) Isolate the effect of the interactions

**Write $\mu$ as the value for non-interacting atoms plus a remainder $\mu_{\rm ex}$.**

**Solution.** Insert the result of (b) into that of (a):

$$F(N+1)-F(N)=-kT\ln\frac{V}{(N+1)\Lambda^3}-kT\ln\left\langle e^{-\beta\Delta U}\right\rangle_N .$$

The first logarithm is rearranged with $N+1=N(1+1/N)$ and $\rho=N/V$:

$$-kT\ln\frac{V}{(N+1)\Lambda^3}=kT\ln(\rho\Lambda^3)+kT\ln\left(1+\frac1N\right).$$

The last term vanishes for large $N$. In that limit

$$\mu=kT\ln(\rho\Lambda^3)+\mu_{\rm ex},\qquad
\mu_{\rm ex}=-kT\ln\left\langle e^{-\beta\Delta U}\right\rangle .$$

This is Widom's insertion formula. If the atoms do not interact, then $\Delta U=0$, the average equals one, and $\mu_{\rm ex}=0$. The first term is thus the chemical potential of an ideal gas at the density of the liquid. A negative $\mu_{\rm ex}$ means that attraction outweighs the difficulty of finding room, and a positive one means the reverse.

### (d) Bring in the vapour

**Find the vapour pressure. Say what enters if an atom's internal partition function differs between the phases.**

**Solution.** Keep the total number of atoms, the temperature and the volumes of the two phases fixed, and move $dN$ atoms from liquid to vapour. The free energy changes by $(\mu_v-\mu_l)\,dN$. At equilibrium it is a minimum, so this must vanish for either sign of $dN$, and $\mu_v=\mu_l$.

For the ideal vapour $U_N=0$, so $Z_N=V^N$. Part (c) gives its chemical potential, and differentiation of the free energy gives its pressure:

$$\mu_v=kT\ln(\rho_v\Lambda^3),\qquad
P=kT\frac{\partial\ln Q_N}{\partial V}=\frac{NkT}{V}=\rho_vkT .$$

Equality of the chemical potentials reads

$$kT\ln(\rho_v\Lambda^3)=kT\ln(\rho_l\Lambda^3)+\mu_{\rm ex}.$$

The length $\Lambda$ is the same on both sides, because it depends on mass and temperature only. It cancels, and with it the last trace of $\hbar$. Exponentiating gives $\rho_v=\rho_l e^{\mu_{\rm ex}/kT}$, and multiplication by $kT$ gives

$$\boxed{P=\rho_l\,kT\,e^{\mu_{\rm ex}/kT}}$$

where $\rho_l$ and $\mu_{\rm ex}$ both belong to the liquid at coexistence.

The prefactor $\rho_lkT$ is the pressure that an ideal gas would have at the density of the liquid. The exponential is the ratio of the two densities, and by (c) it equals $1/\langle e^{-\beta\Delta U}\rangle$. A liquid has a low vapour pressure when a randomly placed atom finds, on the exponential average, a strongly binding site.

The sign of the exponent follows from the chosen zero of energy. An atom in the ideal vapour has no potential energy, so a bound liquid with a dilute vapour has $\mu_{\rm ex}<0$.

Now let internal states contribute a factor $q_l$ per atom in the liquid and $q_v$ in the vapour. Each $Q_N$ is multiplied by $q^N$, and each chemical potential is lowered by $kT\ln q$. The equality becomes

$$kT\ln\frac{\rho_v\Lambda^3}{q_v}=kT\ln\frac{\rho_l\Lambda^3}{q_l}+\mu_{\rm ex},$$

so the pressure is multiplied by $q_v/q_l$. Equal internal states are therefore a real condition of the boxed result.

### (e) A vapour that is slightly non-ideal

**The vapour has second virial coefficient $B_2$. Find the first correction to the pressure in terms of $z=\rho_le^{\mu_{\rm ex}/kT}$.**

**Solution.** To second order in density, the free energy per volume of the vapour is

$$\varphi=kT\rho_v\left[\ln(\rho_v\Lambda^3)-1\right]+kTB_2\rho_v^2 .$$

Its derivative is the chemical potential, and $P=\rho_v\mu_v-\varphi$ is the pressure:

$$\mu_v=kT\ln(\rho_v\Lambda^3)+2kTB_2\rho_v,\qquad
P=kT\left(\rho_v+B_2\rho_v^2\right).$$

The liquid has $\mu_l=kT\ln(z\Lambda^3)$. Equality gives $\rho_ve^{2B_2\rho_v}=z$. Expanding the exponential and replacing $\rho_v$ by $z$ in the small term,

$$\rho_v=z-2B_2z^2+O(z^3).$$

Substitution into the pressure gives

$$\frac{P}{kT}=z-2B_2z^2+B_2z^2+O(z^3),\qquad
\frac{P}{zkT}=1-B_2z+O(z^2).$$

When attraction dominates, $B_2<0$ and the true pressure lies above the ideal-vapour formula. The quantity $zkT$ is the fugacity, the pressure an ideal gas would need in order to have the same chemical potential. For a non-ideal vapour the right side of the boxed formula is this fugacity.

### (f) A liquid at the wrong density

**A calculation uses a liquid slightly denser than the one at coexistence. What does $\rho kT e^{\mu_{\rm ex}/kT}$ then represent?**

**Solution.** For any homogeneous phase $P=\rho\mu-\varphi$ and $\mu=\varphi'(\rho)$. At fixed temperature,

$$dP=\rho\,d\mu+\mu\,d\rho-\varphi'd\rho=\rho\,d\mu .$$

Since $\mu=kT\ln\left(\Lambda^3\rho e^{\mu_{\rm ex}/kT}\right)$ and $\Lambda$ is fixed,

$$d\ln\left(\rho e^{\mu_{\rm ex}/kT}\right)=\frac{dP}{\rho kT}.$$

The expression gives the ideal-vapour pressure in equilibrium with the compressed liquid, which is higher than that of the uncompressed one. Such an equilibrium can be realized when the extra pressure acts on the liquid but not on its vapour, for example through an inert gas that does not dissolve and does not interact with the vapour. Integrated from the coexisting liquid to the compressed one, the law gives the logarithm of the ratio of the two vapour pressures as $\int dP/(\rho kT)$, which is the rise in the liquid's chemical potential divided by $kT$. A liquid is stiff, so a small error of density means a large pressure, and the result can be noticeably wrong although the formula for the chemical potential is right.

## Second half: a cohesive liquid in numbers

The symbols are those of the first half: $\rho_l$ and $\rho_v$ are the number densities of liquid and vapour, $\beta=1/kT$, and $\mu_{\rm ex}=-kT\ln\langle e^{-\beta\Delta U}\rangle$ is the excess chemical potential, where $\Delta U$ is the full energy change on adding an atom. With an ideal vapour, $P=\rho_lkTe^{\mu_{\rm ex}/kT}$. With $z=\rho_le^{\mu_{\rm ex}/kT}$, the first vapour correction is $P/(zkT)=1-B_2z$. At fixed temperature, compression obeys $d\ln(\rho e^{\mu_{\rm ex}/kT})=dP/(\rho kT)$.

The example is a model with round parameters. Hard spheres of diameter $d=0.38$ nm move in a uniform background that gives each atom the energy

$$u(\rho)=-A\left[\sqrt{1+\rho/\rho_c}-1\right],\qquad A=0.135\ \text{eV},\quad\rho_c=0.1\ \text{nm}^{-3}.$$

At high density the binding per atom grows roughly as the square root of the density. This imitates a metal, in which each further neighbour adds less binding than the one before. The temperature is 1200 K, so $kT=0.10341$ eV.

### (g) The excess chemical potential of the model

**The Carnahan–Starling approximation gives hard spheres an excess free energy per atom $kT\,a(\eta)$, with $a=(4\eta-3\eta^2)/(1-\eta)^2$ and $\eta=\pi\rho d^3/6$. Find $\mu_{\rm ex}$, the pressure and $B_2$.**

The vapour pressure now follows from the liquid's density and the exponential average over a trial atom's full energy change, with corrections for a slightly non-ideal vapour and a compressed liquid. It remains to find $\mu_{\rm ex}$, the pressure and $B_2$ for the model just set up, and then to compute its vapour pressure, test it and compare it with liquid barium.
